Why a macrospin's polar-angle histogram does not give its anisotropy energy

**Question**

I am modelling the free layer of a perpendicular magnetic memory cell as a single macrospin at 300 K. The layer is a disc 16 nm across and 2 nm thick, with a net uniaxial anisotropy of 0.0028 eV/nm³, so I have put in an energy barrier of about 1.13 eV. I use biased sampling to reach the rare angles, and then reweight to remove the bias.

I collect the polar angle θ in equal bins and plot −kT ln P(θ), expecting to get my anisotropy energy back. Instead the minima sit about 6° away from the poles, and the barrier is about 1.06 eV. Longer runs do not change this. Has thermal agitation tilted the easy axis and softened the barrier? And which barrier belongs in the retention time?

**Answer**

The easy axis has not tilted, and the energy barrier is still the one you put in. Your curve is a valid free-energy profile for the coordinate θ, but it contains the geometry of the sphere as well as the anisotropy. Either description can give the retention time, provided that the barrier and the prefactor come from the same one.

**Where the extra term comes from**

Take a unit vector m with polar angle θ from the easy axis and azimuth φ. Its energy is

E(θ) = B sin²θ, B = KV, Δ = B/kT,

where K is the anisotropy density and V the volume. The algebra is in atomic units, and kT denotes the thermal energy.

The Boltzmann factor needs a measure, which the precession supplies. With moment μ and gyromagnetic ratio γ, the effective field is −∇E/μ, and undamped motion obeys

dm/dt = (γ/μ) m × ∇E.

On the sphere, ∇E = e_θ ∂E/∂θ + e_φ (1/sinθ) ∂E/∂φ, with m × e_θ = e_φ and m × e_φ = −e_θ. Written in u = cosθ, the two components become

du/dt = (γ/μ) ∂E/∂φ, dφ/dt = −(γ/μ) ∂E/∂u.

The divergence of this flow in the (u, φ) plane is zero, because the mixed derivatives of E cancel. Precession therefore preserves du dφ, which is solid angle, and equilibrium has density exp(−E/kT) per unit solid angle. Since |du| = sinθ dθ, integrating over φ gives

P(θ) ∝ sinθ exp(−E/kT),

F(θ) = −kT ln P = B sin²θ − kT ln sinθ + constant.

The case B = 0 shows what the second term means. A spin with no anisotropy then gives a histogram with an apparent well at the equator. Nothing attracts it there; an equatorial band simply covers more of the sphere than a polar band of the same angular width.

**The minima and the barrier**

Differentiate F:

F′ = 2B sinθ cosθ − kT cosθ/sinθ = cosθ (2B sinθ − kT/sinθ).

One stationary point is the equator. The others satisfy

sin²θ* = kT/(2B) = 1/(2Δ),

and are distinct from the equator if Δ > 1/2. The second derivative is

F″ = 2B cos2θ + kT/sin²θ.

At θ*, cos2θ* = 1 − 1/Δ and kT/sin²θ* = 2B, so

F″(θ*) = 2B − 2kT + 2B = (4Δ − 2)kT,

F″(π/2) = −2B + kT = −(2Δ − 1)kT.

For Δ > 1/2 there are thus two minima with a maximum between them. For Δ ≤ 1/2, set s = sin²θ and write F/kT = Δs − (1/2) ln s. Its derivative, Δ − 1/(2s), is negative for all s < 1, so F falls all the way to the equator, which is the only minimum. Profiles computed from solid-angle integrals agree: they have one minimum at Δ = 0.4 and two at Δ = 0.7.

With the additive constant dropped, F(π/2) = B, and

F(θ*) = kT/2 + (kT/2) ln(2Δ).

The apparent barrier is therefore

ΔF = B − (kT/2)[1 + ln(2Δ)].

For Δ > 1/2 the bracket is positive, so ΔF is below B. The first term of the deficit is the anisotropy energy at θ*; the second comes from the measure.

For your layer:

V = π(16 nm)²(2 nm)/4 = 402.12 nm³

B = 0.0028 × 402.12 = 1.126 eV

kT = 0.02585 eV, Δ = 43.55

sin²θ* = 1/87.1, θ* = 6.15°

B − ΔF = 0.01293 × (1 + ln 87.1) = 0.071 eV

ΔF = 1.055 eV = 40.8 kT.

These are the two features you found. The deficit is about 6% of the true barrier; 0.013 eV of it is energy at θ* and 0.058 eV is measure.

**Is the 6° angle real?**

It is the most probable polar angle, but not a mechanical equilibrium. There the energy still has the slope

dE/dθ = 2B sinθ* cosθ* = kT cotθ* = 0.24 eV/rad,

where 2B sin²θ* = kT was used. The generalised force −dE/dθ points back to the pole.

The Cartesian components make this plain. Near the pole, sin²θ = m_x² + m_y², so the density in the (m_x, m_y) plane is approximately exp[−Δ(m_x² + m_y²)], which peaks at the centre. Its radius r has density proportional to r exp(−Δr²), where r comes from the circumference of the ring. That function peaks at r = 1/√(2Δ). The spin is most likely to be found per unit area at the pole, and per unit angle on a ring around it.

**A diagnostic and a cure**

Change the width w of the first polar bin. If Δw² is small, its probability is proportional to

∫₀ʷ θ(1 − Δθ²) dθ = (w²/2)(1 − Δw²/2).

Dividing by w gives an average density proportional to w, so halving the bin raises its apparent free energy by

kT[ln 2 − (3/8)Δw²].

For your layer, a first bin of 1° lies 0.0521 eV above the minimum of F, and one of 0.5° lies 0.0699 eV above it. The rise is 0.0178 eV, as the formula gives. A finite energy at the pole would approach a limit as the bin narrowed; F instead diverges logarithmically.

To recover E, use equal bins in u = cosθ. Then

−kT ln P(u) = B(1 − u²) + constant.

The bins must be narrow, δu ≪ 1/(2Δ), because the polar bin spans about 2Δδu kT of energy. For your layer, the barrier read between the polar and equatorial bins still falls 0.019 eV short with 101 bins across −1 ≤ u ≤ 1, and 0.002 eV short with 1001.

Alternatively, keep the θ bins and divide each weight by cosθ₁ − cosθ₂, where θ₁ < θ₂ are its edges. For equal bins of width w centred at θ_c, dividing by sinθ_c does the same up to a constant factor, because cosθ₁ − cosθ₂ = 2 sin(w/2) sinθ_c. With solid-angle integrals in place of noisy counts, this division returns a barrier of 1.126 eV for your parameters.

A random-sampling test at Δ = 4 used Cartesian unit vectors, so that no factor sinθ was put in by hand. The θ histogram gave a barrier of 2.48 kT, against 2.46 kT from the formula for ΔF. Its highest 4° bin was centred at 22°, and that bin contains the predicted 20.7°. The cosine histogram followed B(1 − u²) to within about 0.05 kT after one additive constant was fitted.

At Δ = 43.55 unbiased sampling could not show this. One count in a 1° bin at the equator would need, on average, about 1.1 × 10¹⁹ independent samples. You do need a bias, but removing it does not remove the measure: correctly reweighted θ bins still give F.

The cosine histogram returns the energy itself here because E does not depend on φ. Suppose a slightly elliptical disc adds b sin²θ sin²φ. At the equator the cosine histogram then gives

B − kT ln⟨exp(−b sin²φ/kT)⟩,

where the average is over uniform φ. This is a free energy too. For b = 0.02B it lies 0.010 eV above B, although the lowest saddle of the energy is still at B. In such a case, histogram both u and φ if you want the energy surface.

**Which barrier sets the retention time?**

Add Gilbert damping α to the precession:

dm/dt = (γ/μ) m × ∇E + α m × dm/dt.

For E = E(θ), the components along e_θ and e_φ are

dθ/dt = −α sinθ dφ/dt,

sinθ dφ/dt = (γ/μ) dE/dθ + α dθ/dt.

Substituting the second into the first and collecting dθ/dt gives

dθ/dt = −M dE/dθ, M = αγ/[(1 + α²)μ].

In terms of u this drift is du/dt = −M(1 − u²) dE/du. Isotropic thermal diffusion on the sphere adds a current −D(1 − u²) ∂p/∂u, where p is the density per unit u. The total current is

J = −(1 − u²)[M p dE/du + D ∂p/∂u].

It must vanish for p ∝ exp(−E/kT), which requires D = MkT. Then

J = −D(1 − u²) e^(−E/kT) ∂/∂u [p e^(E/kT)].

Now let Δ be large, with the well at u = 1 in local equilibrium and the other well empty. In the full well p e^(E/kT) is a constant c; in the empty one it is zero. A steady current of size j between them gives, on integration,

j I_b = Dc, I_b = ∫ e^(E/kT)/(1 − u²) du.

The limits lie inside the two wells, and the region near u = 0 dominates. The population of the full well is c I_w, where I_w is the integral of e^(−E/kT) over that well. The escape rate is therefore

k_esc = D/(I_w I_b).

Near u = 1, put s = 1 − u, so that E/kT ≈ 2Δs and I_w ≈ 1/(2Δ). Near u = 0, E/kT = Δ − Δu² and I_b ≈ e^Δ √(π/Δ). Hence

k_esc ≈ (2/√π) D Δ^(3/2) e^(−Δ).

The exponent contains the true barrier B.

The next terms give the size of the error. In I_b, 1/(1 − u²) ≈ 1 + u² and the average of u² is 1/(2Δ). In I_w, the neglected factor is about 1 + Δs², and the average of s² is 1/(2Δ²). Each integral grows by the factor 1 + 1/(2Δ), so the rate is multiplied by about 1 − 1/Δ = 0.977. Diagonalizing the diffusion equation for your Δ gives the same ratio, 0.977. Its slowest eigenvalue is 2k_esc, because transfer in both directions makes the population difference decay at twice the escape rate.

With magnetization 10⁶ A/m and α = 0.01, D = 1.81 × 10⁷ s⁻¹. Then

k_esc = 0.977 × 1.128 × 1.81 × 10⁷ × 43.55^(3/2) × e^(−43.55) ≈ 7.0 × 10⁻¹⁰ s⁻¹,

and the mean retention time is 1/k_esc, about 45 years.

If you replace B by ΔF in the exponent but keep this prefactor, the rate is multiplied by

exp[(B − ΔF)/kT] = √(2eΔ) = 15.4,

and the predicted retention falls to about 3 years. Your cell meets a ten-year mean retention target in this model, but would then appear to fail it. A 45-year mean still leaves a 20% chance of a flip within ten years. An error probability of 10⁻⁶ over ten years would need Δ ≈ 56 at the same D.

**The θ profile gives the right rate with its own prefactor**

The density per unit θ is p_θ = p sinθ. Changing variables in the current gives

J_θ = −D[∂p_θ/∂θ + (p_θ/kT) dF/dθ].

This is ordinary diffusion in the potential F, with constant D. Its well integral contains sinθ e^(−E/kT) dθ, and its barrier integral contains e^(E/kT) dθ/sinθ. Since |du| = sinθ dθ and |du|/(1 − u²) = dθ/sinθ, they are the same two integrals as before. The lower barrier is compensated by a different prefactor.

Even the harmonic Kramers formula, which replaces the well and the top of F by parabolas, comes close:

k_har = (D/2π) √[(4Δ − 2)(2Δ − 1)] e^(−ΔF/kT)

= (D/2π) √2 (2Δ − 1) √(2eΔ) e^(−Δ).

For large Δ this tends to (2√e/π) D Δ^(3/2) e^(−Δ), which is √(e/π) = 0.93 times the correct rate. For your Δ the ratio is 0.94. The difference comes mainly from the shape of the well. The area under r exp(−Δr²) is 1/(2Δ), whereas a Gaussian with the same peak height and curvature has area √(π/e)/(2Δ). The parabola overstates the well's population and so understates the rate.

**How far to trust these numbers for a real layer**

Your values are in the rough range of a CoFeB/MgO free layer. A thickness of 2 nm is large for a layer held perpendicular by one MgO interface, and suits a layer between two such interfaces better. The result is very sensitive to the assumed temperature. If the anisotropy falls by a rough 0.2% per kelvin, with magnetization and damping held fixed, then at 358 K the barrier is 1.00 eV = 32.3 kT, and the model's mean retention drops from 45 years to about 0.3 day. The 300 K result says little about a hot device.

Real layers also need not reverse uniformly. Take a rough exchange stiffness A = 0.094 eV/nm, and treat K as a local anisotropy. A nonuniform tilt of wavenumber q about the equatorial state has stiffness Aq² − K. The lowest such mode of a disc of radius R has q = 1.841/R, so the uniform saddle is stable against it for diameters below 3.68√(A/K) = 21 nm. Your 16 nm disc satisfies this for the assumed A, but the mode is soft, and the limit falls below 16 nm if A is under about 0.053 eV/nm (8.5 pJ/m). There are two such modes, each with two transverse spin components, and their Gaussian fluctuations lower the free-energy barrier by

kT ln{(Aq² + K)²/[(Aq² − K)Aq²]} = 0.044 eV.

This is the share of the two softest modes, not a correction to subtract. The higher modes, left out here, lower the barrier further and together can outweigh these two, but a K measured at 300 K may already contain much of their effect. Nonlocal magnetostatics is left out as well; a rough estimate with the thickness-averaged dipolar field lowers the stiffness of these modes by a further 20 to 30%.

The prefactor also assumes exact axial symmetry. At low damping, an in-plane term lets precession carry the spin across the equator. With b = 0.02B and α = 0.01, the diffusion equation in both u and φ gives a rate 1.27 times higher and a retention of about 36 years, even though the cosine profile at the equator is 0.010 eV higher. A one-dimensional profile then no longer fixes the rate.

Two further effects can each shift the barrier by a few hundredths of an eV. A fourth-order anisotropy term B₄ sin⁴θ with B₄ = 0.05B would raise the barrier by 0.056 eV. A stray field of 10 mT along the axis would lower it by 0.025 eV for the unfavoured state. Quantum effects are small at 300 K: the precession quantum is about 10⁻⁴ eV, and dividing it by 2πk gives a crossover scale of only 0.2 K.

These effects change the physical barrier or the way it is crossed. The 0.071 eV in your plot does neither; it disappears when you bin finely enough in cosθ. The numerical output below lists the main values used here.

Calculated quantities

```
sampling test, true barrier: 4.000 kT
sampling test, apparent barrier: 2.476 kT
formula for that barrier: 2.460 kT
sampled peak, 4-degree bins: 22.0 degrees
formula for that peak: 20.70 degrees
largest cosine-histogram error: 0.051 kT
diameter: 16.0 nm
thickness: 2.0 nm
net anisotropy density: 0.0028 eV/nm^3
exchange stiffness: 0.094 eV/nm
magnetization: 1.00e+06 A/m
Gilbert damping: 0.010 (no unit)
temperature: 300.0 K
volume: 402.12 nm^3
thermal energy: 0.025852 eV
true barrier: 1.1259 eV = 43.554 kT
apparent barrier: 1.0553 eV = 40.820 kT
barrier deficit: 0.0707 eV
energy part of deficit: 0.0129 eV
measure part of deficit: 0.0577 eV
most probable polar angle: 6.151 degrees
energy slope at that angle: 0.2399 eV/rad
barrier recovered from cosine bins: 1.1259 eV
first 1-degree bin above minimum: 0.0521 eV
first 0.5-degree bin above minimum: 0.0699 eV
rise on halving polar bin: 0.0178 eV
samples per 1-degree equator count: 1.094e+19
rotational diffusion rate: 1.8135e+07 1/s
eigenvalue / high-barrier law: 0.9766
mean retention time: 45.37 years
retention with mixed barrier: 2.95 years
rate error from mixing: 15.389 times
own-curvature Kramers / true rate: 0.9416
coherent-saddle diameter limit: 21.34 nm
two-mode entropic lowering: 0.0444 eV
assumed fourth-order fraction: 0.050
fourth-order barrier shift: 0.0563 eV
assumed stray field: 0.010 T
stray-field barrier lowering: 0.0250 eV
assumed in-plane fraction: 0.020
ellipticity equator shift: 0.0100 eV
hot operating temperature: 358.0 K
assumed anisotropy loss: 0.20 percent/K
hot true barrier: 0.9953 eV = 32.264 kT
hot mean retention time: 0.275 days
precession quantum: 1.040e-04 eV
quantum crossover scale: 0.192 K
macrospin quantum number: 21680
```
